# Peak temperature of a heated line with conductivity proportional to 1/T: a program that tests the result

```python
# Result under test: a uniformly heated line with conductivity k = k0*T0/T and
# both ends at T0 has peak temperature T0*exp(D/T0), where D = q*L^2/(8*k0)
# is the peak rise for constant conductivity k0. D = T0 = 300 K gives 300*e K.
# Symbols: q heating per volume, L length, T absolute temperature,
# s = position from the middle divided by L/2 (ends at s = -1 and s = +1).
# The numerical road solves the heat balance directly in T:
#   dT/ds = -F/k(T),  dF/ds = heating,  with F the scaled heat flow.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp, quad, simpson
from scipy.optimize import brentq
from scipy.special import erf

# Inputs in SI units; material values are rough and typical of doped silicon
T0 = 300.0
D = 300.0
L = 10e-6
width = 500e-9
k0 = 100.0
resistivity = 5e-5
k_bulk = 150.0          # bulk lattice conductivity at T0
alpha = 1e-3            # relative rise of resistivity per kelvin
thomson = 2e-4          # magnitude of Thomson coefficient, V/K
doping = 1e25           # carriers per cubic metre
gap_hot = 0.95          # silicon gap near the peak temperature, eV
mass_e, mass_h = 1.1, 1.0   # density-of-states masses / electron mass
free_path = 0.2e-6      # phonon mean free path

area = width**2
q = 8 * k0 * D / L**2
power = q * area * L
J = np.sqrt(q / resistivity)
current = J * area
voltage = J * resistivity * L
load = q * L**2 / (4 * k0 * T0)


def k_inverse(T):
    return k0 * T0 / T


def k_constant(T):
    return k0 + 0.0 * T


def solve_line(conductivity, T_end=T0, heat=load, slope_rho=0.0, drift=0.0):
    """Solve in t = T/T0 and f = F/(k0*T0); total heating is held fixed.
    The free parameter scales the local heating to keep that total."""
    def rhs(s, y, p):
        slope = -y[1] * k0 / conductivity(y[0] * T0)
        source = p[0] * heat * (1 + slope_rho * T0 * (y[0] - 1))
        return np.vstack([slope, source - drift * slope])

    def ends(left, right, p):
        return np.array([left[0] - T_end / T0, right[0] - T_end / T0,
                         right[1] - left[1] - 2 * heat])

    s = np.linspace(-1, 1, 201)
    guess = np.vstack([T_end / T0 + heat / 2 * (1 - s**2), heat * s])
    result = solve_bvp(rhs, ends, s, guess, p=[1.0], tol=1e-8,
                       max_nodes=50000)
    assert result.success, result.message
    return result.sol


def peak(solution):
    """Hot spot: the place where the heat flow changes sign."""
    s_hot = brentq(lambda s: solution(s)[1], -0.9, 0.9, xtol=1e-13)
    return T0 * solution(s_hot)[0], s_hot


# Main result: direct nonlinear solution against the closed form
T_peak = T0 * np.exp(D / T0)
line = solve_line(k_inverse)
flat = solve_line(k_constant)
T_peak_num, s_peak = peak(line)
T_flat_num, _ = peak(flat)
assert abs(T_peak_num - T_peak) < 1e-3
assert abs(s_peak) < 1e-6
assert abs(T_flat_num - (T0 + D)) < 1e-3

# Kirchhoff integral along the direct solution equals the constant-k rise
for s in (-0.8, -0.45, 0.0, 0.3, 0.7):
    T_here = T0 * line(s)[0]
    integral = quad(k_inverse, T0, T_here)[0] / k0
    assert abs(integral - T0 * (flat(s)[0] - 1)) < 1e-3

# Profile, mean temperature and gradients
x_table = np.arange(0, 6) * 1e-6
rise_table = q * x_table * (L - x_table) / (2 * k0)
T_table = T0 * np.exp(rise_table / T0)
assert np.allclose(T_table, T0 * line(2 * x_table / L - 1)[0], atol=1e-3)

grid = np.linspace(-1, 1, 20001)
t_grid, f_grid = line(grid)
mean_T = T0 * np.e * np.sqrt(np.pi) / 2 * erf(1)
assert abs(T0 * simpson(t_grid, x=grid) / 2 - mean_T) < 1e-3

gradient = -f_grid * k0 * T0 / k_inverse(t_grid * T0) / (L / 2)
end_gradient = 4 * D / L
steepest = 2 * np.sqrt(2) * np.exp(0.5) * T0 / L
x_steep = L / 2 * (1 - 1 / np.sqrt(2))
i_steep = np.argmax(gradient)
assert abs(gradient[0] / end_gradient - 1) < 1e-5
assert abs(gradient[i_steep] / steepest - 1) < 1e-5
assert abs((grid[i_steep] + 1) * L / 2 - x_steep) < 5e-3 * L

# Equivalent constant conductivity, and the error of using k at the peak
k_equiv = k0 / (np.e - 1)
T_equiv = peak(solve_line(lambda T: k_equiv + 0 * T))[0]
assert abs(T_equiv - T_peak) < 1e-3
k_hot = k_inverse(T_peak)
T_khot = peak(solve_line(lambda T: k_hot + 0 * T))[0]
assert T_khot > T_peak

# Small power, and sensitivity to one per cent more power
D_small = 30.0
T_small = T0 * np.exp(D_small / T0)
T_series = T0 + D_small + D_small**2 / (2 * T0)
T_small_num = peak(solve_line(k_inverse, heat=load * D_small / D))[0]
assert abs(T_small_num - T_small) < 1e-3
assert abs(T_small_num - T_series) < D_small**3 / (5 * T0**2)
extra_num = peak(solve_line(k_inverse, heat=1.01 * load))[0] - T_peak_num
extra_linear = T_peak / T0 * 0.01 * D
assert abs(extra_num / extra_linear - 1) < 0.01

# Other power laws k = k0*(T0/T)^n
T_power = {}
for n in (0.7, 1.3):
    T_power[n] = T0 * (1 + (1 - n) * D / T0)**(1 / (1 - n))
    numeric = peak(solve_line(lambda T: k0 * (T / T0)**(-n)))[0]
    assert abs(numeric - T_power[n]) < 1e-2
D_limit = T0 / (1.3 - 1)
assert abs(T0 * quad(lambda t: t**-1.3, 1, np.inf)[0] / D_limit - 1) < 1e-5

# Constant scattering added to a bulk thermal resistivity proportional to T
def k_mixed(T):
    return 1 / (T / (T0 * k_bulk) + 1 / k0 - 1 / k_bulk)


ratio = k_bulk / k0
T_mixed = T0 * (ratio * np.exp(D / (ratio * T0)) - ratio + 1)
assert abs(peak(solve_line(k_mixed))[0] - T_mixed) < 1e-3

# Pad warming: half the power spreads from a hemisphere of area width^2
radius = width / np.sqrt(2 * np.pi)
D_pad = power / 2 / (2 * np.pi * k0 * radius)
T_pad = T0 * np.exp(D_pad / T0)
radial = solve_ivp(
    lambda z, T: power / 2 / (2 * np.pi * radius * k_inverse(T)),
    (0, 1), [T0], rtol=1e-10, atol=1e-9)   # z = radius / distance
assert abs(radial.y[0, -1] - T_pad) < 1e-4
T_with_pad = T0 * np.exp((D + D_pad) / T0)
assert abs(peak(solve_line(k_inverse, T_end=T_pad))[0] - T_with_pad) < 1e-2

# Resistivity rising with temperature, total power unchanged
T_rho = peak(solve_line(k_inverse, slope_rho=alpha))[0]
assert T_rho > T_peak

# Thomson heat: the hot spot leaves the middle; reversing the current puts it
# at the mirror position on the other side
drift = J * thomson * L / (2 * k0)
T_thomson, s_forward = peak(solve_line(k_inverse, drift=drift))
T_reverse, s_reverse = peak(solve_line(k_inverse, drift=-drift))
assert s_forward > 0 and abs(s_forward + s_reverse) < 1e-5
assert abs(T_thomson - T_reverse) < 1e-2

# Radiation bound, intrinsic carriers, mean free path
radiated = const.sigma * (T_peak**4 - T0**4) * 4 * width * L
assert radiated < 0.01 * power
kT = const.k * T_peak
n_i = (2 * (const.m_e * kT / (2 * np.pi * const.hbar**2))**1.5
       * (mass_e * mass_h)**0.75 * np.exp(-gap_hot * const.e / (2 * kT)))
assert n_i < 0.1 * doping

print(f"End temperature T0: {T0:.0f} K; constant-k rise D: {D:.0f} K")
print(f"Line length: {L*1e6:.0f} um; width and height: {width*1e9:.0f} nm")
print(f"Conductivity k0 at 300 K: {k0:.0f} W/(m K)")
print(f"Resistivity: {resistivity*1e5:.1f} mOhm cm")
print(f"Heating density q: {q:.3e} W/m^3")
print(f"Total power: {power*1e3:.2f} mW")
print(f"Current density: {J*1e-10:.3f} MA/cm2")
print(f"Current: {current*1e3:.3f} mA; voltage: {voltage:.3f} V")
print(f"Peak, constant k, numerical: {T_flat_num:.2f} K")
print(f"Peak, k ~ 1/T, formula: {T_peak:.2f} K")
print(f"Peak, k ~ 1/T, direct numerical: {T_peak_num:.2f} K")
print(f"Peak in Celsius: {T_peak - const.zero_Celsius:.1f} C")
print(f"True peak rise: {T_peak - T0:.2f} K")
for x, rise, T in zip(x_table, rise_table, T_table):
    print(f"x = {x*1e6:.0f} um: constant-k rise {rise:.1f} K, T = {T:.1f} K")
print(f"Mean temperature, k ~ 1/T: {mean_T:.1f} K")
print(f"Mean temperature, constant k: {T0 + 2*D/3:.1f} K")
print(f"Gradient at the ends: {end_gradient*1e-6:.1f} K/um")
print(f"Steepest gradient: {steepest*1e-6:.1f} K/um")
print(f"Steepest place, from the end: {x_steep*1e6:.3f} um")
print(f"Conductivity at the peak: {k_hot:.2f} W/(m K)")
print(f"Equivalent constant conductivity: {k_equiv:.2f} W/(m K)")
print(f"Peak if k at the peak is used throughout: {T_khot:.1f} K")
print(f"Small case D = {D_small:.0f} K: peak {T_small:.2f} K")
print(f"Small case, second-order series: {T_series:.2f} K")
print(f"Peak change for 1% more power, numerical: {extra_num:.2f} K")
print(f"Peak change for 1% more power, linear: {extra_linear:.2f} K")
print("Neglected effects, each taken alone:")
for n, T in T_power.items():
    print(f"Peak for k ~ T^-{n}: {T:.1f} K ({T - T_peak:+.1f} K)")
print(f"Limiting D for k ~ T^-1.3: {D_limit:.0f} K")
print(f"Bulk lattice conductivity at 300 K: {k_bulk:.0f} W/(m K)")
print(f"Peak with constant scattering: {T_mixed:.1f} K"
      f" ({T_mixed - T_peak:+.1f} K)")
print(f"Hemisphere radius: {radius*1e9:.1f} nm")
print(f"Pad constant-k rise: {D_pad:.1f} K; end at {T_pad:.1f} K")
print(f"Peak with warm pads: {T_with_pad:.1f} K"
      f" ({T_with_pad - T_peak:+.1f} K)")
print(f"Resistivity coefficient: {alpha:.4f} per K")
print(f"Peak with rising resistivity, same power: {T_rho:.1f} K"
      f" ({T_rho - T_peak:+.1f} K)")
print(f"Thomson coefficient: {thomson*1e3:.1f} mV/K")
print(f"Thomson hot-spot shift: {s_forward*L/2*1e9:.0f} nm")
print(f"Thomson peak change: {T_thomson - T_peak:+.2f} K")
print(f"Radiation bound / power: {radiated/power:.1e}")
print(f"Doping: {doping*1e-6:.1e} cm^-3; hot gap: {gap_hot:.2f} eV")
print(f"DOS masses, electron and hole: {mass_e:.1f}, {mass_h:.1f} m_e")
print(f"Intrinsic density at peak: {n_i*1e-6:.1e} cm^-3")
print(f"Phonon mean free path: {free_path*1e9:.0f} nm;"
      f" over length: {free_path/L:.3f}")
print("done: every assertion held")
```

Running it gives:

```
End temperature T0: 300 K; constant-k rise D: 300 K
Line length: 10 um; width and height: 500 nm
Conductivity k0 at 300 K: 100 W/(m K)
Resistivity: 5.0 mOhm cm
Heating density q: 2.400e+15 W/m^3
Total power: 6.00 mW
Current density: 0.693 MA/cm2
Current: 1.732 mA; voltage: 3.464 V
Peak, constant k, numerical: 600.00 K
Peak, k ~ 1/T, formula: 815.48 K
Peak, k ~ 1/T, direct numerical: 815.48 K
Peak in Celsius: 542.3 C
True peak rise: 515.48 K
x = 0 um: constant-k rise 0.0 K, T = 300.0 K
x = 1 um: constant-k rise 108.0 K, T = 430.0 K
x = 2 um: constant-k rise 192.0 K, T = 568.9 K
x = 3 um: constant-k rise 252.0 K, T = 694.9 K
x = 4 um: constant-k rise 288.0 K, T = 783.5 K
x = 5 um: constant-k rise 300.0 K, T = 815.5 K
Mean temperature, k ~ 1/T: 609.0 K
Mean temperature, constant k: 500.0 K
Gradient at the ends: 120.0 K/um
Steepest gradient: 139.9 K/um
Steepest place, from the end: 1.464 um
Conductivity at the peak: 36.79 W/(m K)
Equivalent constant conductivity: 58.20 W/(m K)
Peak if k at the peak is used throughout: 1115.5 K
Small case D = 30 K: peak 331.55 K
Small case, second-order series: 331.50 K
Peak change for 1% more power, numerical: 8.20 K
Peak change for 1% more power, linear: 8.15 K
Neglected effects, each taken alone:
Peak for k ~ T^-0.7: 719.3 K (-96.1 K)
Peak for k ~ T^-1.3: 985.1 K (+169.6 K)
Limiting D for k ~ T^-1.3: 1000 K
Bulk lattice conductivity at 300 K: 150 W/(m K)
Peak with constant scattering: 726.5 K (-89.0 K)
Hemisphere radius: 199.5 nm
Pad constant-k rise: 23.9 K; end at 324.9 K
Peak with warm pads: 883.2 K (+67.7 K)
Resistivity coefficient: 0.0010 per K
Peak with rising resistivity, same power: 883.6 K (+68.1 K)
Thomson coefficient: 0.2 mV/K
Thomson hot-spot shift: 119 nm
Thomson peak change: -0.77 K
Radiation bound / power: 8.2e-05
Doping: 1.0e+19 cm^-3; hot gap: 0.95 eV
DOS masses, electron and hole: 1.1, 1.0 m_e
Intrinsic density at peak: 1.4e+17 cm^-3
Phonon mean free path: 200 nm; over length: 0.020
done: every assertion held
```
